# Damping Picard iteration for the Poisson-Boltzmann equation between fixed-potential plates: test program

```python
"""Picard iteration for the Poisson-Boltzmann equation between two plates.

Result under test: with psi = e*phi/kT and x in Debye lengths, psi'' = sinh(psi).
The undamped map T(psi) = line - G sinh(psi) multiplies the slowest error by
-(ell/pi)^2 near zero potential, so it diverges for a gap ell > pi.
The damped map (1-omega)*psi + omega*T(psi) converges locally exactly when
0 < omega < 2/(1+mu), mu = largest eigenvalue of -mu v'' = cosh(psi) v, v=0 at plates.
G = inverse of -d2/dx2 with zero end values; line = linear profile between plates.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.optimize import brentq

PI = math.pi


def setup(ell, left, right, n=400):
    """Interior nodes, Green matrix and linear profile on n intervals."""
    x = np.linspace(0, ell, n + 1)[1:-1]
    green = (ell / n) * np.minimum.outer(x, x) * (ell - np.maximum.outer(x, x)) / ell
    return x, green, left + (right - left) * x / ell


def step(psi, green, line, omega=1.0):
    return (1 - omega) * psi + omega * (line - green @ np.sinh(psi))


def newton(green, line):
    """Reference solution of the mesh equations, found without Picard steps."""
    psi = line.copy()
    for _ in range(12):
        residual = psi - line + green @ np.sinh(psi)
        psi = psi - np.linalg.solve(np.eye(len(psi)) + green * np.cosh(psi), residual)
    residual = psi - line + green @ np.sinh(psi)
    assert np.max(abs(residual)) < 1e-12
    return psi


def midplane(ell, wall):
    """Midplane potential from the first integral, by quadrature."""
    def half_gap(pm):
        def f(s):
            return s / math.sqrt(math.sinh(pm + s * s / 2) * math.sinh(s * s / 2))
        return quad(f, 0, math.sqrt(wall - pm), limit=200)[0]
    return brentq(lambda pm: half_gap(pm) - ell / 2, 1e-4 * wall, wall * (1 - 1e-9),
                  xtol=1e-13)


def multiplier(ell, wall):
    """Largest eigenvalue mu by shooting from the midplane (no mesh)."""
    pm = midplane(ell, wall)

    def end_value(mu):
        def rhs(_, y):
            return [y[1], math.sinh(y[0]), y[3], -math.cosh(y[0]) * y[2] / mu]
        sol = solve_ivp(rhs, (0, ell / 2), [pm, 0, 1, 0], method="DOP853",
                        rtol=1e-9, atol=1e-11)
        return sol.y[2, -1]
    low = (ell / PI) ** 2
    return brentq(end_value, 0.999 * low, 1.001 * low * math.cosh(wall), xtol=1e-8)


def measured_factor(ell, wall, omega, steps=45):
    """Error factor per step seen in the real nonlinear iteration near the solution."""
    _, green, line = setup(ell, wall, wall)
    exact = newton(green, line)
    psi, centre = exact + 1e-5, len(exact) // 2
    for _ in range(steps):
        old = psi[centre] - exact[centre]
        psi = step(psi, green, line, omega)
    return (psi[centre] - exact[centre]) / old


def debye_huckel(x, ell, wall):
    return wall * np.cosh(x - ell / 2) / math.cosh(ell / 2)


def count_steps(start, exact, green, line, omega, tol=1e-8):
    psi = start.copy()
    for k in range(1, 5001):
        psi = step(psi, green, line, omega)
        if np.max(abs(psi)) > 50:
            return math.inf
        if np.max(abs(psi - exact)) < tol:
            return k
    return math.inf


def slope_norm(e, h):
    return math.sqrt(np.sum(np.diff(np.concatenate(([0.0], e, [0.0]))) ** 2) / h)


# ---- near zero potential: measured error factor on both sides of ell = pi
print("Near zero potential, undamped:")
for ratio in (0.9, 1.1):
    x, green, line = setup(ratio * PI, 1e-6, -0.4e-6)
    exact, psi = newton(green, line), line.copy()
    for _ in range(14):
        old = psi[150] - exact[150]
        psi = step(psi, green, line)
    factor = (psi[150] - exact[150]) / old
    assert abs(factor + ratio ** 2) < 1e-4
    print(f" gap {ratio:.1f} pi: measured error factor {factor:.4f}")

# antisymmetric plates: the first mode is absent, the second one rules
x, green, line = setup(1.5 * PI, 1e-3, -1e-3)
exact, psi = newton(green, line), line.copy()
for _ in range(10):
    old = psi[100] - exact[100]
    psi = step(psi, green, line)
factor = (psi[100] - exact[100]) / old
assert abs(factor + (1.5 / 2) ** 2) < 1e-3
print(f" gap 1.5 pi, antisymmetric start: factor {factor:.4f}")


def check_one_signed_divergence(ell, left, right, start_kind):
    """Error alternates in sign and its sine projection grows by >= (ell/pi)^2."""
    x, green, line = setup(ell, left, right)
    exact = newton(green, line)
    psi = {"line": line, "zero": np.zeros_like(line),
           "dh": debye_huckel(x, ell, left)}[start_kind]
    mode, centre = np.sin(PI * x / ell), len(x) // 2
    error, history = psi - exact, [psi[centre]]
    assert np.all(error > 0) or np.all(error < 0)
    for _ in range(1000):
        psi = step(psi, green, line)
        new = psi - exact
        assert np.all(new * error < 0)
        assert -(mode @ new) / (mode @ error) >= (ell / PI) ** 2 - 1e-9
        error = new
        history.append(psi[centre])
        if np.max(abs(psi)) > 50:
            return history
    raise AssertionError("no divergence seen")


far = check_one_signed_divergence(1.05 * PI, 0.1, 0.3, "line")
check_one_signed_divergence(1.05 * PI, 0.1, 0.1, "zero")
print(f" gap 1.05 pi, plates 0.1 and 0.3 kT/e: |psi|>50 at step {len(far) - 1}")

# ---- below threshold, grounded plates: two-cycle separates decay from blow-up
ell_low = 0.9 * PI


def cycle_length(top):
    def f(s):
        return s / math.sqrt(math.sinh(top - s * s / 2) * math.sinh(s * s / 2))
    return 2 * quad(f, 0, math.sqrt(top), limit=200)[0]


top = brentq(lambda a: cycle_length(a) - ell_low, 0.01, 5)
x, green, line = setup(ell_low, 0.0, 0.0)
profile = solve_ivp(lambda _, y: [y[1], -math.sinh(y[0])], (0, ell_low / 2), [top, 0],
                    rtol=1e-10, atol=1e-12, dense_output=True)
cycle = profile.sol(np.minimum(abs(x - ell_low / 2), ell_low / 2))[0]
assert np.max(abs(step(cycle, green, line) + cycle)) < 1e-3
assert count_steps(0.98 * cycle, 0 * x, green, line, 1.0) < math.inf
assert count_steps(1.02 * cycle, 0 * x, green, line, 1.0) == math.inf
print(f" gap 0.9 pi, grounded: two-cycle amplitude {top:.4f} kT/e")

# ---- worked example: dilute salt water between two oxide-like surfaces
T, eps_r, conc_mM, gap_nm, wall_mV = 298.15, 78.0, 1.0, 50.0, -50.0
ion_nm, eps_warm, T_warm = 0.66, 67.0, 333.15      # rough typical values
e, kB, NA, eps0 = const.e, const.k, const.N_A, const.epsilon_0
density = conc_mM * NA                             # 1 mM = 1 mol/m3
kT = kB * T
debye = math.sqrt(eps_r * eps0 * kT / (2 * density * e ** 2))
volt_mV = 1e3 * kT / e
wall = abs(wall_mV) / volt_mV                      # odd equation: work with magnitude
ell = gap_nm * 1e-9 / debye
print(f"Example: {conc_mM} mM, {T} K, eps_r {eps_r}, plates {wall_mV} mV, gap {gap_nm} nm")
print(f" kT/e {volt_mV:.3f} mV; reduced plate potential {wall:.4f}")
print(f" Debye length {debye * 1e9:.3f} nm; pi Debye lengths {PI * debye * 1e9:.2f} nm")
print(f" reduced gap {ell:.4f}; (ell/pi)^2 = {(ell / PI) ** 2:.4f}")

history = check_one_signed_divergence(ell, wall, wall, "dh")
print(" undamped midplane potential from Debye-Huckel start:")
for k, value in enumerate(history[:5]):
    print(f"  step {k}: {-value * volt_mV:.4g} mV")
print(f"  |psi| > 50 kT/e at step {len(history) - 1}")

critical = brentq(lambda g: multiplier(g, wall) - 1, 1.0, PI, xtol=1e-6)
for scale in (0.97, 1.03):
    seen = measured_factor(scale * critical, wall, 1.0)
    assert abs(seen + multiplier(scale * critical, wall)) < 2e-3
    assert (abs(seen) < 1) == (scale < 1)
print(f" critical gap at this potential {critical:.4f} Debye = "
      f"{critical * debye * 1e9:.2f} nm")

mu = multiplier(ell, wall)
limit, best, rate = 2 / (1 + mu), 2 / (2 + mu), mu / (2 + mu)
assert (ell / PI) ** 2 < mu < (ell / PI) ** 2 * math.cosh(wall)
print(f" mu {mu:.4f}; omega limit {limit:.4f}; best omega {best:.4f}; rate {rate:.4f}")
for scale in (0.9, 1.05):
    seen = measured_factor(ell, wall, scale * limit)
    assert abs(seen - (1 - 2 * scale)) < 3e-3
    print(f" omega = {scale} x limit: measured factor {seen:.4f}")

# optimum checked on a numerically differentiated Jacobian of the damped map
_, green_c, line_c = setup(ell, wall, wall, 120)
exact_c = newton(green_c, line_c)


def spectral_radius(omega):
    d, size = 1e-5, len(exact_c)
    cols = [(step(exact_c + d * u, green_c, line_c, omega)
             - step(exact_c - d * u, green_c, line_c, omega)) / (2 * d)
            for u in np.eye(size)]
    return np.max(abs(np.linalg.eigvals(np.array(cols).T)))


radius = [spectral_radius(s * best) for s in (0.95, 1.0, 1.05)]
assert abs(radius[1] - rate) < 3e-3 and radius[1] < min(radius[0], radius[2])
print(" spectral radius at 0.95, 1, 1.05 x best omega: "
      + ", ".join(f"{r:.4f}" for r in radius))

# ---- certificate computed from the start alone
x, green, line = setup(ell, wall, wall)
exact, start, h = newton(green, line), debye_huckel(x, ell, wall), ell / 400
full = debye_huckel(np.linspace(0, ell, 401), ell, wall)
residual_norm = math.sqrt(simpson((np.sinh(full) - full) ** 2, dx=h))
reach = math.sqrt(ell) * residual_norm / 4
assert slope_norm(start - exact, h) <= residual_norm / 2
assert np.max(abs(start - exact)) <= reach
big_m = (ell / PI) ** 2 * math.cosh(wall + reach)
safe, q = 2 / (2 + big_m), big_m / (2 + big_m)
psi, safe_steps = start.copy(), 0
while np.max(abs(psi - exact)) > 1e-8:
    old = slope_norm(psi - exact, h)
    psi = step(psi, green, line, safe)
    safe_steps += 1
    assert slope_norm(psi - exact, h) <= q * old and safe_steps < 5000
print(f" certificate: residual norm {residual_norm:.4f}, r {reach:.4f}, M {big_m:.3f}")
print(f"  safe omega {safe:.4f}, factor bound {q:.4f}, steps to 1e-8: {safe_steps}")

print(" omega of best local rate at several gaps; steps to error 1e-8 kT/e (DH / constant start):")
for g_nm in (25.0, 50.0, 100.0):
    g = g_nm * 1e-9 / debye
    m = multiplier(g, wall)
    w = 2 / (2 + m)
    xg, gg, lg = setup(g, wall, wall)
    ex = newton(gg, lg)
    n_dh = count_steps(debye_huckel(xg, g, wall), ex, gg, lg, w)
    n_flat = count_steps(lg, ex, gg, lg, w)
    assert n_dh < math.inf
    flat_text = "fails" if n_flat == math.inf else str(n_flat)
    print(f"  {g_nm:.0f} nm: mu {m:.3f}, omega {w:.4f}, steps {n_dh} / {flat_text}")

# ---- physical results and mesh convergence
pm = midplane(ell, wall)
_, green_h, line_h = setup(ell, wall, wall, 200)
coarse = newton(green_h, line_h)
mid_fine, mid_coarse = psi[len(psi) // 2], coarse[len(coarse) // 2]
assert abs(mid_fine - pm) < 1e-4
slope = math.sqrt(2 * math.cosh(wall) - 2 * math.cosh(pm))
half = np.concatenate(([wall], psi[:200]))
gauss = simpson(np.sinh(half), dx=h)               # ionic charge in half the gap
assert abs(gauss / slope - 1) < 1e-3
pressure = 2 * density * kT * (math.cosh(pm) - 1)
wall_pressure = 2 * density * kT * (math.cosh(wall) - 1 - gauss ** 2 / 2)
# two nearly equal wall terms cancel, which magnifies the mesh error
assert abs(wall_pressure / pressure - 1) < 1e-2
field = slope * kT / e / debye
sigma = eps_r * eps0 * field
print(f" midplane: damped Picard {-mid_fine * volt_mV:.4f} mV, "
      f"quadrature {-pm * volt_mV:.4f} mV")
print(f" mesh shift 200 -> 400 intervals {abs(mid_fine - mid_coarse) * volt_mV:.1e} mV")
print(f" wall field {field / 1e8:.4f} MV/cm; wall charge {-sigma * 100:.4f} uC/cm2")
print(f" osmotic pressure {pressure / 1e3:.4f} kPa")

# ---- sizes of neglected effects
crowding = 2 * density * math.cosh(wall) * (ion_nm * 1e-9) ** 3
n_water = 1e6 / 18.015 * NA                        # 1 g/cm3
dipole = math.sqrt(3 * eps0 * kT * (eps_r - 1) / n_water)
saturation = (dipole * field / kT) ** 2 / 15
bjerrum = e ** 2 / (4 * PI * eps_r * eps0 * kT)
coupling = 2 * PI * bjerrum ** 2 * sigma / e
warm = math.sqrt(eps_warm * T_warm / (eps_r * T)) - 1
charge_change = slope / (2 * math.sinh(wall / 2)) - 1
print("Neglected effects:")
print(f" ion volume fraction at wall {crowding:.2e} (ion size {ion_nm} nm)")
print(f" dielectric saturation at wall (simple dipole, no local field) {100 * saturation:.2e} %")
print(f" Bjerrum length {bjerrum * 1e9:.3f} nm; ion coupling parameter {coupling:.3f}")
print(f" water's own ions / salt {1e-7 / (conc_mM * 1e-3):.1e}")
print(f" Debye length change at {T_warm} K (eps_r {eps_warm}): {100 * warm:.2f} %")
print(f" wall charge change from isolated plate {100 * charge_change:.2f} %")
print("success")
```

It prints:

```
Near zero potential, undamped:
 gap 0.9 pi: measured error factor -0.8100
 gap 1.1 pi: measured error factor -1.2100
 gap 1.5 pi, antisymmetric start: factor -0.5625
 gap 1.05 pi, plates 0.1 and 0.3 kT/e: |psi|>50 at step 22
 gap 0.9 pi, grounded: two-cycle amplitude 1.3263 kT/e
Example: 1.0 mM, 298.15 K, eps_r 78.0, plates -50.0 mV, gap 50.0 nm
 kT/e 25.693 mV; reduced plate potential 1.9461
 Debye length 9.589 nm; pi Debye lengths 30.13 nm
 reduced gap 5.2142; (ell/pi)^2 = 2.7547
 undamped midplane potential from Debye-Huckel start:
  step 0: -7.335 mV
  step 1: -3.19 mV
  step 2: -18.23 mV
  step 3: 31.95 mV
  step 4: -132.3 mV
  |psi| > 50 kT/e at step 5
 critical gap at this potential 2.4674 Debye = 23.66 nm
 mu 3.0495; omega limit 0.4939; best omega 0.3961; rate 0.6039
 omega = 0.9 x limit: measured factor -0.8000
 omega = 1.05 x limit: measured factor -1.1002
 spectral radius at 0.95, 1, 1.05 x best omega: 0.6235, 0.6040, 0.6842
 certificate: residual norm 0.8246, r 0.4708, M 15.564
  safe omega 0.1139, factor bound 0.8861, steps to 1e-8: 111
 omega of best local rate at several gaps; steps to error 1e-8 kT/e (DH / constant start):
  25 nm: mu 1.076, omega 0.6502, steps 16 / 18
  50 nm: mu 3.049, omega 0.3961, steps 31 / fails
  100 nm: mu 11.174, omega 0.1518, steps 87 / fails
 midplane: damped Picard -6.7422 mV, quadrature -6.7420 mV
 mesh shift 200 -> 400 intervals 5.8e-04 mV
 wall field 0.0604 MV/cm; wall charge -0.4169 uC/cm2
 osmotic pressure 0.1717 kPa
Neglected effects:
 ion volume fraction at wall 1.24e-03 (ion size 0.66 nm)
 dielectric saturation at wall (simple dipole, no local field) 3.61e-03 %
 Bjerrum length 0.719 nm; ion coupling parameter 0.084
 water's own ions / salt 1.0e-04
 Debye length change at 333.15 K (eps_r 67.0): -2.03 %
 wall charge change from isolated plate -0.68 %
success
```
